# Why reflection divided by transmission adds for planes in series: verification in Python

```python
"""
Result under test: for lossless planes in series in one channel, with phase
lost between planes, R_tot/T_tot = sum_i R_i/T_i (R itself does not add).
R, T : reflected and transmitted fractions of flux at a plane, R + T = 1
p, q : right- and left-moving flux in each gap; net flux J = p - q
Unit flux enters from the left, none from the right.
Example: one axial channel of a narrow copper line with grain boundaries.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad


def solve_fluxes(R, T):
    """Solve the flux balance at every plane; return p and q in all gaps."""
    n = len(R)
    A = np.zeros((2 * n + 2, 2 * n + 2))
    b = np.zeros(2 * n + 2)
    A[0, 0] = 1.0
    b[0] = 1.0                      # incoming flux on the left
    A[1, 2 * n + 1] = 1.0           # no incoming flux on the right
    for i in range(n):
        pl, ql, pr, qr = 2 * i, 2 * i + 1, 2 * i + 2, 2 * i + 3
        A[2 + 2 * i, [pr, pl, qr]] = [1.0, -T[i], -R[i]]
        A[3 + 2 * i, [ql, pl, qr]] = [1.0, -R[i], -T[i]]
    s = np.linalg.solve(A, b)
    return s[0::2], s[1::2]


def follow_bounces(R1, R2, crossings=200):
    """Follow one pulse between two planes; return emitted fractions."""
    inside = 1.0 - R1
    returned, emitted = R1, []
    for _ in range(crossings):
        emitted.append(inside * (1.0 - R2))
        inside *= R2
        returned += inside * (1.0 - R1)
        inside *= R1
    return np.array(emitted), returned


def coherent_transmission(R, thetas):
    """Delta-barrier transfer matrices; thetas are one-way gap phases."""
    alpha = np.sqrt(np.asarray(R) / (1.0 - np.asarray(R)))
    u, v = 1j * alpha[-1], 1.0 + 1j * alpha[-1]
    for a, theta in zip(alpha[-2::-1], thetas[::-1]):
        u, v = u * np.exp(1j * theta), v * np.exp(-1j * theta)
        u, v = u * (1 - 1j * a) + v * 1j * a, -u * 1j * a + v * (1 + 1j * a)
    return 1.0 / np.abs(v) ** 2


def random_walk_transmission(R, length, free_path, walkers, rng):
    """Walk through grains; phonon events randomize the direction."""
    planes = np.concatenate(([0.0], R, [0.0]))
    last = len(R)
    grain = np.zeros(walkers, dtype=int)
    pos = np.zeros(walkers)
    way = np.ones(walkers, dtype=int)
    passed = 0
    while len(grain):
        step = rng.exponential(free_path, len(grain))
        room = np.where(way > 0, length - pos, pos)
        phonon = step < room
        plane = grain + (way > 0)
        reflected = (~phonon) & (rng.random(len(grain)) < planes[plane])
        crossed = (~phonon) & (~reflected)
        new_pos = np.where(way > 0, length, 0.0)
        new_pos = np.where(phonon, pos + way * step, new_pos)
        new_pos = np.where(crossed, np.where(way > 0, 0.0, length), new_pos)
        grain = grain + np.where(crossed, way, 0)
        coin = 2 * rng.integers(0, 2, len(way)) - 1
        way = np.where(phonon, coin, np.where(reflected, -way, way))
        pos = new_pos
        passed += int(np.sum(grain > last))
        alive = (grain >= 0) & (grain <= last)
        grain, pos, way = grain[alive], pos[alive], way[alive]
    return passed / walkers


rng = np.random.default_rng(12)

# Two planes: pulse bouncing against the closed forms
for R1, R2 in rng.uniform(0.02, 0.9, (20, 2)):
    emitted, returned = follow_bounces(R1, R2)
    total = emitted.sum()
    assert abs(total - (1 - R1) * (1 - R2) / (1 - R1 * R2)) < 1e-12
    assert abs(returned - R1 - (1 - R1) ** 2 * R2 / (1 - R1 * R2)) < 1e-12
    assert abs(returned + total - 1) < 1e-12
    deficit = -R1 * R2 * (2 - R1 - R2) / (1 - R1 * R2)
    assert abs(returned - R1 - R2 - deficit) < 1e-12

# Many unequal planes: flux balance against the additive law and flux drops
for n in (3, 5, 9):
    Rs = rng.uniform(0.02, 0.9, n)
    p, q = solve_fluxes(Rs, 1 - Rs)
    xs = Rs / (1 - Rs)
    assert abs(q[0] / p[-1] - xs.sum()) < 1e-9 * xs.sum()
    assert np.allclose(p[:-1] - p[1:], xs * p[-1], atol=1e-11)
    p_swapped, _ = solve_fluxes(Rs[::-1], 1 - Rs[::-1])
    assert abs(p_swapped[-1] - p[-1]) < 1e-12

# Example inputs: rough typical values for a narrow copper line
R = np.array([0.15, 0.25, 0.35, 0.20])
T = 1 - R
grain_nm, phonon_path_nm = 40.0, 40.0
speed, temperature, bias_mV = 1.57e6, 300.0, 1.0
x = R / T
S = x.sum()
p, q = solve_fluxes(R, T)
T_inc, R_inc = p[-1], q[0]
assert abs(T_inc - 1 / (1 + S)) < 1e-12
unit_kohm = const.h / (2 * const.e ** 2) / 1e3
drops_mV = bias_mV * (p[:-1] - p[1:])
contact_mV = bias_mV * T_inc
assert abs(drops_mV.sum() + contact_mV - bias_mV) < 1e-12
pair_terms, pair_reflection = follow_bounces(R[1], R[2])
T_pair = pair_terms.sum()

# Phonon backscattering: thin slices, then full random walks
x_grain = grain_nm / (2 * phonon_path_nm)
slices = 500
thin = np.full(slices, x_grain / slices)
p_thin, q_thin = solve_fluxes(thin, 1 - thin)
# first-order slicing error is x_grain**2/slices
assert abs(q_thin[0] / p_thin[-1] - x_grain) < 2 * x_grain ** 2 / slices
x_phonon = (len(R) + 1) * x_grain
T_full = 1 / (1 + S + x_phonon)
walkers = 300000
T_walk = random_walk_transmission(R, grain_nm, phonon_path_nm, walkers, rng)
walk_error = np.sqrt(T_full * (1 - T_full) / walkers)
assert abs(T_walk - T_full) < 5 * walk_error

# Coherent planes: average over independent gap phases
def phase_average(points):
    th = np.pi * np.arange(points) / points
    values = coherent_transmission(
        R, [th[:, None, None], th[None, :, None], th[None, None, :]])
    return values.mean(), np.log(values).mean()


theta = np.pi * np.arange(256) / 256
T_pair_phase = coherent_transmission(R[1:3], [theta]).mean()
assert abs(T_pair_phase - T_pair) < 1e-12
T_coh, lnT_coh = phase_average(64)
assert abs(T_coh - phase_average(48)[0]) < 1e-8
assert abs(lnT_coh - np.log(T).sum()) < 1e-8
assert T_coh < T_inc - 1e-3

# Interference of one neighbouring pair left after thermal averaging
kT = const.k * temperature
phase_per_kT = grain_nm * 1e-9 * kT / (const.hbar * speed)
energy = np.linspace(-40, 40, 4001)          # in units of kT
weight = 0.25 / np.cosh(energy / 2) ** 2
weight /= weight.sum()
offsets = np.linspace(0, np.pi, 181)
thermal_T = coherent_transmission(
    R[1:3], [offsets[:, None] + phase_per_kT * energy[None, :]]) @ weight
residual = np.max(np.abs(thermal_T / T_pair - 1))
m = np.arange(1, 20)
y = 2 * np.pi * phase_per_kT * m
series = 2 * np.sum(np.sqrt(R[1] * R[2]) ** m * y / np.sinh(y))
assert abs(residual - series) < 2e-5         # finite grid of offsets

# Oblique channels that do not mix: delta-like planes, R/T = x/c^2
def oblique_ratio(strength):
    mean_T = quad(lambda c: 2 * c * c ** 2 / (c ** 2 + strength), 0, 1)[0]
    return (1 - mean_T) / mean_T


oblique_total = oblique_ratio(S)
oblique_sum = sum(oblique_ratio(s) for s in x)
assert abs(oblique_total / oblique_sum - 1) > 0.01

# A small loss at each plane breaks the law
loss = 0.05
R_loss = np.array([0.25, 0.25])
T_loss = 1 - R_loss - loss
p_loss, q_loss = solve_fluxes(R_loss, T_loss)
loss_total = q_loss[0] / p_loss[-1]
loss_sum = np.sum(R_loss / T_loss)
assert abs(loss_total - loss_sum) > 1e-3

fermi_eV = 0.5 * const.m_e * speed ** 2 / const.e
print("INPUTS (rough typical copper values)")
print(f"grain length = {grain_nm:.0f} nm, number of grains = {len(R) + 1}")
print(f"phonon free path = {phonon_path_nm:.0f} nm")
print(f"Fermi speed = {speed:.2e} m/s, temperature = {temperature:.0f} K")
print(f"applied voltage = {bias_mV:.1f} mV")
print("BOUNDARIES")
for i in range(len(R)):
    print(f"boundary {i + 1}: R = {R[i]:.2f}, R/T = {x[i]:.4f}, "
          f"drop = {drops_mV[i]:.4f} mV")
print(f"contact share of voltage = {contact_mV:.4f} mV")
print("BOUNCES BETWEEN BOUNDARIES 2 AND 3")
for i in range(3):
    print(f"transmitted after {i} round trips = {pair_terms[i]:.5f}")
print(f"pair total T = {T_pair:.5f}, R = {pair_reflection:.5f}")
print(f"pair R/T = {pair_reflection / T_pair:.5f}")
print(f"pair sum of R = {R[1] + R[2]:.2f}")
print("ALL FOUR BOUNDARIES, NO PHONONS")
print(f"sum of R/T = {S:.4f}")
print(f"total T = {T_inc:.4f}, total R = {R_inc:.4f}")
print(f"h/(2e^2) = {unit_kohm:.4f} kohm")
print(f"boundary resistance = {unit_kohm * S:.3f} kohm")
print(f"two-terminal resistance = {unit_kohm / T_inc:.3f} kohm")
print(f"wrong, adding R: sum R = {R.sum():.2f}, "
      f"resistance = {unit_kohm / (1 - R.sum()):.1f} kohm")
print(f"wrong, multiplying T: T = {T.prod():.4f}, "
      f"resistance = {unit_kohm / T.prod():.2f} kohm")
print("WITH PHONON BACKSCATTERING")
print(f"phonon R/T: per grain = {x_grain:.3f}, whole line = {x_phonon:.3f}")
print(f"total T = {T_full:.4f}, resistance = {unit_kohm / T_full:.2f} kohm")
print(f"random-walk T = {T_walk:.4f}, standard error = {walk_error:.4f}")
print("OTHER NEGLECTED EFFECTS")
print(f"pair interference after thermal average = {100 * residual:.2f} %")
print(f"phase survival over one grain = {np.exp(-grain_nm / phonon_path_nm):.3f}")
print(f"coherent line: phase-averaged T = {T_coh:.4f}")
print(f"coherent line: exp(mean ln T) = {np.exp(lnT_coh):.4f}")
print(f"unmixed oblique channels: total R/T = {oblique_total:.3f}")
print(f"unmixed oblique channels: sum of single R/T = {oblique_sum:.3f}")
print(f"Fermi energy (free electron) = {fermi_eV:.2f} eV")
print(f"kT/Fermi energy = {100 * kT / const.e / fermi_eV:.2f} %")
print(f"lossy pair: R = {R_loss[0]:.2f}, T = {T_loss[0]:.2f}, loss = {loss:.2f}")
print(f"lossy pair: total R/T = {loss_total:.4f}, sum = {loss_sum:.4f}")
print("verified")
```

Running it gives:

```
INPUTS (rough typical copper values)
grain length = 40 nm, number of grains = 5
phonon free path = 40 nm
Fermi speed = 1.57e+06 m/s, temperature = 300 K
applied voltage = 1.0 mV
BOUNDARIES
boundary 1: R = 0.15, R/T = 0.1765, drop = 0.0768 mV
boundary 2: R = 0.25, R/T = 0.3333, drop = 0.1450 mV
boundary 3: R = 0.35, R/T = 0.5385, drop = 0.2343 mV
boundary 4: R = 0.20, R/T = 0.2500, drop = 0.1088 mV
contact share of voltage = 0.4351 mV
BOUNCES BETWEEN BOUNDARIES 2 AND 3
transmitted after 0 round trips = 0.48750
transmitted after 1 round trips = 0.04266
transmitted after 2 round trips = 0.00373
pair total T = 0.53425, R = 0.46575
pair R/T = 0.87179
pair sum of R = 0.60
ALL FOUR BOUNDARIES, NO PHONONS
sum of R/T = 1.2983
total T = 0.4351, total R = 0.5649
h/(2e^2) = 12.9064 kohm
boundary resistance = 16.756 kohm
two-terminal resistance = 29.662 kohm
wrong, adding R: sum R = 0.95, resistance = 258.1 kohm
wrong, multiplying T: T = 0.3315, resistance = 38.93 kohm
WITH PHONON BACKSCATTERING
phonon R/T: per grain = 0.500, whole line = 2.500
total T = 0.2084, resistance = 61.93 kohm
random-walk T = 0.2086, standard error = 0.0007
OTHER NEGLECTED EFFECTS
pair interference after thermal average = 1.38 %
phase survival over one grain = 0.368
coherent line: phase-averaged T = 0.4187
coherent line: exp(mean ln T) = 0.3315
unmixed oblique channels: total R/T = 2.868
unmixed oblique channels: sum of single R/T = 3.336
Fermi energy (free electron) = 7.01 eV
kT/Fermi energy = 0.37 %
lossy pair: R = 0.25, T = 0.70, loss = 0.05
lossy pair: total R/T = 0.7283, sum = 0.7143
verified
```
